# Chemical potential of water vapour at 500 K and 1 Pa: test program

```python
# RESULT UNDER TEST
# Water vapour at T = 500 K, p = 1 Pa has chemical potential
#   mu = [H(T) - H(0)] - T*S(T) + k*T*ln(p/p_std), about -1.39 eV,
# relative to the isolated molecule in its ground state (zero-point energy
# included in the reference).  H, S: tabulated ideal-gas enthalpy and entropy
# at p_std = 1 bar.  The table is checked against sums over molecular levels
# whose geometry and frequencies are computed with PBE0/6-311G**.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import gammaln
from pyscf import gto, dft

EV = const.e
K_EV = const.k / EV
R = const.R
KJMOL_PER_EV = EV * const.N_A / 1000.0
HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
BOHR_ANG = const.physical_constants["Bohr radius"][0] * 1e10
AMU_ME = const.atomic_mass / const.m_e
CM_EV = const.h * const.c * 100.0 / EV

# ---------- tabulated input data (ideal gas, 1 bar) ----------
T, p, p_std, T_ref = 500.0, 1.0, 1.0e5, 298.15
S_tab = 206.534            # J/(mol K), 500 K
H_500_298 = 6.925          # kJ/mol
H_298_0 = 9.904            # kJ/mol
S_tab_298 = 188.834        # J/(mol K), 298.15 K

kT = K_EV * T
H_500_0 = H_500_298 + H_298_0
TS = T * S_tab / 1000.0
mu_std = (H_500_0 - TS) / KJMOL_PER_EV
mu_pressure = kT * np.log(p / p_std)
mu = mu_std + mu_pressure

# ---------- molecule from electronic-structure theory ----------
r0, half = 0.96 / BOHR_ANG, np.radians(104.0) / 2
xyz = np.array([[0, 0, 0],
                [0, r0 * np.sin(half), r0 * np.cos(half)],
                [0, -r0 * np.sin(half), r0 * np.cos(half)]], dtype=float)


def solve_molecule(coords):
    mol = gto.M(atom=[[s, tuple(x)] for s, x in zip("OHH", coords)],
                unit="Bohr", basis="6-311g**", verbose=0)
    mf = dft.RKS(mol)
    mf.xc = "pbe0"
    mf.conv_tol = 1e-10
    mf.kernel()
    assert mf.converged
    return mol, mf


def hessian_matrix(mf):
    h = mf.Hessian().kernel().transpose(0, 2, 1, 3).reshape(9, 9)
    return (h + h.T) / 2


mol, mf = solve_molecule(xyz)
inverse_hessian = np.linalg.pinv(hessian_matrix(mf), rcond=0.03)
for _ in range(8):
    gradient = mf.nuc_grad_method().kernel()
    if np.abs(gradient).max() < 1e-4:
        break
    xyz = xyz - (inverse_hessian @ gradient.ravel()).reshape(3, 3)
    mol, mf = solve_molecule(xyz)
assert np.abs(mf.nuc_grad_method().kernel()).max() < 2e-4

mass = mol.atom_mass_list(isotope_avg=True) * AMU_ME
root_mass = np.sqrt(np.repeat(mass, 3))
eigen = np.linalg.eigvalsh(hessian_matrix(mf) / np.outer(root_mass, root_mass))
assert eigen[-3] > 0
vib = np.sqrt(eigen[-3:]) * HARTREE_EV
zpe = vib.sum() / 2

rel = xyz - mass @ xyz / mass.sum()
inertia = sum(m * (x @ x * np.eye(3) - np.outer(x, x))
              for m, x in zip(mass, rel))
moments, axes = np.linalg.eigh(inertia)
A, B, C = HARTREE_EV / (2 * moments)
# the twofold axis (z) must be the axis of middle moment of inertia
assert abs(axes[2, 1]) > 0.999
bond = np.linalg.norm(xyz[1] - xyz[0]) * BOHR_ANG
u, v = xyz[1] - xyz[0], xyz[2] - xyz[0]
angle = np.degrees(np.arccos(u @ v / np.linalg.norm(u) / np.linalg.norm(v)))

# Rotor levels, quantized along the twofold axis: even K has proton-spin
# weight 1, odd K weight 3; division by 4 removes the spin entropy.
rot_energy, rot_weight = [], []
for J in range(36):
    JJ = J * (J + 1)
    for parity, spin in ((0, 1), (1, 3)):
        K = np.array([k for k in range(-J, J + 1) if k % 2 == parity], float)
        if len(K) == 0:
            continue
        ham = np.diag(B * K**2 + (A + C) / 2 * (JJ - K**2))
        k = K[:-1]
        off = (A - C) / 4 * np.sqrt((JJ - k * (k + 1))
                                    * (JJ - (k + 1) * (k + 2)))
        ham += np.diag(off, 1) + np.diag(off, -1)
        levels = np.linalg.eigvalsh(ham)
        rot_energy.extend(levels)
        rot_weight.extend([spin * (2 * J + 1) / 4] * len(levels))
rot_energy, rot_weight = np.array(rot_energy), np.array(rot_weight)
mass_kg = mass.sum() * const.m_e


def gas(temp, pressure, from_bottom=False):
    """Return mu, enthalpy (eV) and entropy (eV/K) from level sums."""
    kt = K_EV * temp
    q_tr = (const.k * temp / pressure
            * (2 * np.pi * mass_kg * const.k * temp / const.h**2)**1.5)
    log_q, enthalpy = np.log(q_tr), 2.5 * kt
    shift = 0.5 if from_bottom else 0.0
    sets = [(rot_energy, rot_weight)]
    sets += [((np.arange(60) + shift) * w, np.ones(60)) for w in vib]
    for energy, weight in sets:
        boltz = weight * np.exp(-energy / kt)
        log_q += np.log(boltz.sum())
        enthalpy += energy @ boltz / boltz.sum()
    chem = -kt * log_q
    return chem, enthalpy, (enthalpy - chem) / temp


mu_calc = gas(T, p)[0]
_, h_calc, s_calc = gas(T, p_std)
_, h_calc_298, s_calc_298 = gas(T_ref, p_std)
H_calc = h_calc * KJMOL_PER_EV
S_calc = s_calc * KJMOL_PER_EV * 1000

# ---------- tests of table and result ----------
# Tolerances allow for harmonic, rigid-rotor and density-functional errors.
assert abs(H_calc - H_500_0) < 0.15
assert abs(h_calc_298 * KJMOL_PER_EV - H_298_0) < 0.10
assert abs(S_calc - S_tab) < 0.6
assert abs(s_calc_298 * KJMOL_PER_EV * 1000 - S_tab_298) < 0.6
assert abs(mu_calc - mu) < 0.004
assert abs(mu + 1.39) < 0.005
# pressure term from the volume per molecule, integrated in x = ln(pressure)
volume_work = quad(lambda x: const.k * T / np.exp(x) * np.exp(x) / EV,
                   np.log(p_std), np.log(p))[0]
assert abs(volume_work - mu_pressure) < 1e-9
# change of reference to the bottom of the electronic well
mu_bottom = mu + zpe
assert abs(gas(T, p, True)[0] - mu_bottom) < 0.004
# temperature and pressure slopes: level sums against table entropy and kT
S_at_p = S_tab - R * np.log(p / p_std)
slope_T = -S_at_p / 1000 / KJMOL_PER_EV
slope_num = (gas(T + 0.5, p)[0] - gas(T - 0.5, p)[0])
assert abs(slope_num - slope_T) < 1e-5
assert abs(slope_num + gas(T, p)[2]) < 1e-7
shift_double = kT * np.log(2)
assert abs(gas(T, 2 * p)[0] - mu_calc - shift_double) < 1e-9
shift_10K = gas(T + 10, p)[0] - mu_calc

# ---------- surface sites in equilibrium with the vapour ----------
site_energies = np.array([-1.30, -1.40, -1.50])
coverage = 1 / (1 + np.exp((site_energies - mu) / kT))
M = 20000
N = np.arange(M + 1)
log_count = gammaln(M + 1) - gammaln(N + 1) - gammaln(M - N + 1)
for e_site, theta in zip(site_energies, coverage):
    grand = N * (e_site - mu) - kT * log_count
    assert abs(N[np.argmin(grand)] / M - theta) < 2e-4

# ---------- sizes of neglected effects (rough inputs) ----------
virial = -2e-4                         # m^3/mol, rough
shift_virial = virial * p / const.N_A / EV
thermal_length = const.h / np.sqrt(2 * np.pi * mass_kg * const.k * T)
degeneracy = p / (const.k * T) * thermal_length**3
reaction_g = 2.3                       # eV, H2O -> H2 + O2/2, rough
K_diss = np.exp(-reaction_g / kT)
dissociated = (K_diss * np.sqrt(2 * p_std / p))**(2 / 3)
soft_cm, n_soft = 300.0, 6             # adsorbate modes, rough
F_soft = n_soft * kT * np.log(1 - np.exp(-soft_cm * CM_EV / kT))
half_site = mu - F_soft
assert abs(shift_virial) < 1e-6 and degeneracy < 1e-6 and dissociated < 1e-6
assert abs(F_soft) > max(abs(shift_virial), kT * degeneracy, kT * dissociated)

# ---------- printed numbers ----------
print(f"temperature: {T:.0f} K")
print(f"pressure: {p:.0f} Pa = {p / const.torr:.2e} Torr")
print(f"standard pressure: {p_std:.0f} Pa")
print(f"table S(500 K): {S_tab:.3f} J/(mol K)")
print(f"table H(500)-H(298.15): {H_500_298:.3f} kJ/mol")
print(f"table H(298.15)-H(0): {H_298_0:.3f} kJ/mol")
print(f"H(500)-H(0): {H_500_0:.3f} kJ/mol")
print(f"T*S(500 K): {TS:.3f} kJ/mol")
print(f"H(500)-H(0)-T*S: {H_500_0 - TS:.3f} kJ/mol")
print(f"conversion: 1 eV per molecule = {KJMOL_PER_EV:.3f} kJ/mol")
print(f"kT: {kT:.5f} eV")
print(f"ln(p/p_std): {np.log(p / p_std):.4f}")
print(f"standard part of mu: {mu_std:.4f} eV")
print(f"pressure part of mu: {mu_pressure:.4f} eV")
print(f"RESULT mu: {mu:.4f} eV = {mu * KJMOL_PER_EV:.1f} kJ/mol")
print(f"PBE0 bond length: {bond:.4f} angstrom")
print(f"PBE0 bond angle: {angle:.2f} degrees")
print("PBE0 harmonic wavenumbers:", np.round(vib / CM_EV, 0), "cm^-1")
print("PBE0 rotational constants A,B,C:",
      np.round(np.array([A, B, C]) / CM_EV, 2), "cm^-1")
print(f"level-sum H(500)-H(0): {H_calc:.3f} kJ/mol")
print(f"level-sum S(500 K): {S_calc:.3f} J/(mol K)")
print(f"level-sum H(298.15)-H(0): {h_calc_298 * KJMOL_PER_EV:.3f} kJ/mol")
print(f"table S(298.15 K): {S_tab_298:.3f} J/(mol K)")
print(f"level-sum S(298.15 K): {s_calc_298 * KJMOL_PER_EV * 1000:.3f} J/(mol K)")
print(f"level-sum mu: {mu_calc:.4f} eV")
print(f"level-sum minus table mu: {1000 * (mu_calc - mu):.2f} meV")
print(f"PBE0 harmonic zero-point energy: {zpe:.3f} eV")
print(f"mu from bottom of electronic well (harmonic zero-point energy): {mu_bottom:.3f} eV")
print(f"slip, 0-298.15 K enthalpy omitted: mu = {mu - H_298_0 / KJMOL_PER_EV:.4f} eV")
print(f"slip, 1 atm used for 1 bar in the pressure term only: {-1000 * kT * np.log(const.atm / p_std):.2f} meV")
print(f"entropy at 1 Pa: {S_at_p:.2f} J/(mol K)")
print(f"temperature slope of mu: {1000 * slope_T:.3f} meV/K")
print(f"shift for 10 K hotter gas: {1000 * shift_10K:.1f} meV")
print(f"shift for doubled pressure: {1000 * shift_double:.1f} meV")
for e_site, theta in zip(site_energies, coverage):
    print(f"coverage at site energy {e_site:.2f} eV: {theta:.3f}")
print(f"rough second virial coefficient: {virial:.0e} m^3/mol")
print(f"non-ideality shift of mu: {shift_virial:.1e} eV")
print(f"degeneracy parameter (density*lambda^3): {degeneracy:.1e}")
print(f"rough dissociation free energy: {reaction_g:.1f} eV")
print(f"dissociated fraction: {dissociated:.0e}")
print(f"rough soft adsorbate modes: {n_soft} at {soft_cm:.0f} cm^-1")
print(f"their thermal free energy: {F_soft:.2f} eV")
print(f"half-filling site energy with soft modes: {half_site:.2f} eV")
print("finished without a failed check")
```

Output:

```
temperature: 500 K
pressure: 1 Pa = 7.50e-03 Torr
standard pressure: 100000 Pa
table S(500 K): 206.534 J/(mol K)
table H(500)-H(298.15): 6.925 kJ/mol
table H(298.15)-H(0): 9.904 kJ/mol
H(500)-H(0): 16.829 kJ/mol
T*S(500 K): 103.267 kJ/mol
H(500)-H(0)-T*S: -86.438 kJ/mol
conversion: 1 eV per molecule = 96.485 kJ/mol
kT: 0.04309 eV
ln(p/p_std): -11.5129
standard part of mu: -0.8959 eV
pressure part of mu: -0.4961 eV
RESULT mu: -1.3919 eV = -134.3 kJ/mol
PBE0 bond length: 0.9584 angstrom
PBE0 bond angle: 103.76 degrees
PBE0 harmonic wavenumbers: [1641. 3875. 3976.] cm^-1
PBE0 rotational constants A,B,C: [26.9  14.71  9.51] cm^-1
level-sum H(500)-H(0): 16.768 kJ/mol
level-sum S(500 K): 206.300 J/(mol K)
level-sum H(298.15)-H(0): 9.885 kJ/mol
table S(298.15 K): 188.834 J/(mol K)
level-sum S(298.15 K): 188.703 J/(mol K)
level-sum mu: -1.3913 eV
level-sum minus table mu: 0.58 meV
PBE0 harmonic zero-point energy: 0.588 eV
mu from bottom of electronic well (harmonic zero-point energy): -0.803 eV
slip, 0-298.15 K enthalpy omitted: mu = -1.4946 eV
slip, 1 atm used for 1 bar in the pressure term only: -0.57 meV
entropy at 1 Pa: 302.26 J/(mol K)
temperature slope of mu: -3.133 meV/K
shift for 10 K hotter gas: -31.3 meV
shift for doubled pressure: 29.9 meV
coverage at site energy -1.30 eV: 0.106
coverage at site energy -1.40 eV: 0.547
coverage at site energy -1.50 eV: 0.925
rough second virial coefficient: -2e-04 m^3/mol
non-ideality shift of mu: -2.1e-09 eV
degeneracy parameter (density*lambda^3): 9.0e-13
rough dissociation free energy: 2.3 eV
dissociated fraction: 2e-14
rough soft adsorbate modes: 6 at 300 cm^-1
their thermal free energy: -0.14 eV
half-filling site energy with soft modes: -1.25 eV
finished without a failed check
```
